**Two-permittivity correction for vertical defect transitions**

The program tests $\Delta E_{\rm iso}=\Delta E_{\rm per}+\alpha_MS/L+O(L^{-3})$ with $S=\Delta q^2/(2\varepsilon_\infty)+q\Delta q/\varepsilon_0$, in atomic units. Here $q$ is the initial charge with relaxed ions, $\Delta q$ the charge added with frozen ions, $L$ the cubic cell side, $\alpha_M$ the Madelung constant, and $\varepsilon_\infty,\varepsilon_0$ the high-frequency and static permittivities. It minimizes the energy of a polarizable fcc lattice and asserts that freely fitted $1/L$ factors agree with $S$ within 0.001 for three transitions. It also asserts that, for the two transitions with a charged initial state, this correction leaves a smaller error at 12.6 Å than three other screening recipes. The errors left there are about 0.001 eV for +1 to 0 and 0.012 eV for +1 to +2, relative to the fitted limits. A separate homogeneous-medium calculation asserts the potential-alignment formula against a radial integral for the isolated defect. Further assertions cover the lattice permittivities, the relaxation energy's size dependence, the decay of a model bound state and the linewidth at 300 K, which includes zero-point motion.

## Numerical verification

```python
"""
Vertical charge-transition energy of a defect in a periodic cubic cell.
Result under test (Gaussian electrostatic units, times COULOMB for eV):
  dE_isolated = dE_periodic + madelung/L * S + O(1/L^3)
  S = dq^2/(2 eps_inf) + q dq/eps_0
q: initial charge, ions relaxed; dq: charge added with the ions frozen;
eps_inf, eps_0: high-frequency and static permittivity; L: cell side.
The reference is a lattice of polarizable sites, solved from its energy.
Lengths are in angstrom and energies in eV.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import erfc

PI4 = 4 * np.pi
COULOMB = sc.e / (PI4 * sc.epsilon_0) * 1e10          # eV angstrom
EPS_INF, EPS_0 = 4.0, 10.0
A = 4.2                                               # fcc cubic constant
SITE_VOL = A**3 / 4
SMEAR = 0.10 * A                                      # width of each dipole
SIG = (0.15 * A, 0.20 * A)                            # initial, added charge
CASES = [(1, -1), (1, 1), (0, 1)]


def polarizability(eps):
    """Clausius-Mossotti polarizability of one site."""
    return 3 * SITE_VOL / PI4 * (eps - 1) / (eps + 2)


ALPHA_E = polarizability(EPS_INF)
ALPHA_I = polarizability(EPS_0) - ALPHA_E
SELF = PI4 / 3 * (PI4 * SMEAR**2) ** -1.5             # on-site self-interaction


def point_potential(r, L, eta):
    """Zero-mean periodic potential of a unit charge; own 1/r removed at r=0."""
    n = np.array(list(itertools.product(range(-7, 8), repeat=3)))
    dist = np.linalg.norm(np.asarray(r) - n * L, axis=1)
    at_charge = np.linalg.norm(r) < 1e-12
    dist = dist[dist > 1e-12]
    G = 2 * np.pi / L * n[np.any(n != 0, axis=1)]
    g2 = np.sum(G**2, axis=1)
    v = np.sum(erfc(eta * dist) / dist) - np.pi / (L**3 * eta**2)
    v += PI4 / L**3 * np.sum(np.exp(-g2 / (4 * eta**2)) / g2 * np.cos(G @ r))
    return v - (2 * eta / np.sqrt(np.pi) if at_charge else 0.0)


origin = np.zeros(3)
MADELUNG = -point_potential(origin, 1.0, 2.0)
assert abs(MADELUNG + point_potential(origin, 1.0, 2.6)) < 1e-9


def macroscopic_eps(alpha):
    """Permittivity from the lattice response at a very small wavevector."""
    h = np.array([v for v in itertools.product(range(-8, 9), repeat=3)
                  if v[0] % 2 == v[1] % 2 == v[2] % 2])
    G = 2 * np.pi / A * h + np.array([1e-4 / A, 0, 0])
    g2 = np.sum(G**2, axis=1)
    T = PI4 / SITE_VOL * (G.T * (np.exp(-g2 * SMEAR**2) / g2)) @ G
    T -= SELF * np.eye(3)
    chi = np.linalg.inv(np.eye(3) / alpha + T)
    return 1 / (1 - PI4 / SITE_VOL * chi[0, 0])


eps_inf_lattice = macroscopic_eps(ALPHA_E)
eps_0_lattice = macroscopic_eps(ALPHA_E + ALPHA_I)
assert abs(eps_inf_lattice / EPS_INF - 1) < 1e-3
assert abs(eps_0_lattice / EPS_0 - 1) < 1e-3


def build_cell(N):
    """Dipole coupling T(k), fields of the two unit charges, charge coupling."""
    V, sites = (N * A) ** 3, 4 * N**3
    cut = np.sqrt(22.0) / SMEAR * A * N / (2 * np.pi)
    r = np.arange(-int(cut) - 1, int(cut) + 2)
    n = [x.ravel() for x in np.meshgrid(r, r, r, indexing="ij")]
    n2 = n[0]**2 + n[1]**2 + n[2]**2
    keep = (n2 > 0) & (n2 < cut**2)
    n = [x[keep] for x in n]
    # Fold each wavevector into one cell of the bcc reciprocal lattice.
    t = n[2] // N
    label = (((n[0] - t * N) % (2 * N)) * 2 * N
             + (n[1] - t * N) % (2 * N)) * N + n[2] - t * N
    G = [2 * np.pi / (N * A) * x for x in n]
    g2 = G[0]**2 + G[1]**2 + G[2]**2

    def fold(weight):
        return np.bincount(label, weights=weight, minlength=sites)

    T = np.zeros((sites, 3, 3))
    w = PI4 / SITE_VOL * np.exp(-g2 * SMEAR**2) / g2
    for i in range(3):
        for j in range(i, 3):
            T[:, i, j] = T[:, j, i] = fold(w * G[i] * G[j])
        T[:, i, i] -= SELF
    angle = np.pi * (n[0] + n[1] + n[2]) / N          # charge at octahedral site
    cosine, sine = np.cos(angle), np.sin(angle)
    fields = []
    for s in SIG:
        w = np.sqrt(sites) / V * PI4 / g2 * np.exp(-g2 * (s**2 + SMEAR**2) / 2)
        # -i exp(-i angle) = -sin(angle) - i cos(angle)
        fields.append(np.stack([-fold(w * g * sine) - 1j * fold(w * g * cosine)
                                for g in G], axis=1))
    M = np.array([[np.sum(PI4 / g2 * np.exp(-g2 * (s**2 + u**2) / 2)) / V
                   for u in SIG] for s in SIG])
    return T, fields, M


def solve(matrix, rhs):
    return np.linalg.solve(matrix, rhs[..., None])[..., 0]


def apply(T, x):
    return np.einsum("kij,kj->ki", T, x)


def energy(cell, charge, p, m):
    """Energy functional of electronic dipoles p and ionic dipoles m."""
    T, f, M = cell
    F, P = charge[0] * f[0] + charge[1] * f[1], p + m
    value = 0.5 * np.sum(abs(p)**2) / ALPHA_E + 0.5 * np.sum(abs(m)**2) / ALPHA_I
    value += 0.5 * np.sum(P.conj() * apply(T, P)).real
    value -= np.sum(F.conj() * P).real
    return COULOMB * (value + 0.5 * charge @ M @ charge)


def relax_all(cell, charge):
    T, f, _ = cell
    F = charge[0] * f[0] + charge[1] * f[1]
    big = np.zeros((len(T), 6, 6))
    big[:, :3, :3] = T + np.eye(3) / ALPHA_E
    big[:, 3:, 3:] = T + np.eye(3) / ALPHA_I
    big[:, :3, 3:] = big[:, 3:, :3] = T
    x = solve(big, np.concatenate([F, F], axis=1))
    return x[:, :3], x[:, 3:]


def vertical(cell, q, dq):
    """Vertical energy and the relaxation energy released afterwards."""
    T, f, M = cell
    before, after = np.array([q, 0.0]), np.array([q, dq], float)
    p, m = relax_all(cell, before)
    F = q * f[0] + dq * f[1]
    p_new = solve(T + np.eye(3) / ALPHA_E, F - apply(T, m))
    e_vert = energy(cell, after, p_new, m)
    dE = e_vert - energy(cell, before, p, m)
    relaxation = e_vert - energy(cell, after, *relax_all(cell, after))
    # Second road: half of the fast response plus the full static cross term.
    fast = solve(T + np.eye(3) / ALPHA_E, f[1])
    slow = solve(T + np.eye(3) / (ALPHA_E + ALPHA_I), f[1])
    w_fast = M[1, 1] - np.sum(f[1].conj() * fast).real
    w_slow = M[0, 1] - np.sum(f[0].conj() * slow).real
    assert abs(dE - COULOMB * (dq**2 / 2 * w_fast + q * dq * w_slow)) < 1e-7
    return dE, relaxation


def screening_factor(q, dq):
    return dq**2 / (2 * EPS_INF) + q * dq / EPS_0


sizes = np.arange(3, 10)
raw = {case: [] for case in CASES}
relaxation = []
for N in sizes:
    cell = build_cell(int(N))
    for case in CASES:
        dE, lam = vertical(cell, *case)
        raw[case].append(dE)
    relaxation.append(lam)


def free_fit(values, first):
    """Isolated limit and 1/L factor, with the 1/L coefficient left free."""
    use = sizes >= first
    x = 1.0 / sizes[use]
    basis = np.stack([x**0, x, x**3, x**5], axis=1)
    c = np.linalg.lstsq(basis, np.array(values)[use], rcond=None)[0]
    return c[0], -c[1] * A / (COULOMB * MADELUNG)


def correction(factor, L):
    return COULOMB * MADELUNG * factor / L


L3 = 3 * A
print(f"Coulomb constant: {COULOMB:.4f} eV A")
print(f"Madelung constant: {MADELUNG:.5f}")
print(f"lattice constant: {A:.1f} A; working cell: {L3:.1f} A")
print(f"target eps_inf, eps_0: {EPS_INF:.1f}, {EPS_0:.1f}")
print(f"lattice eps_inf, eps_0: {eps_inf_lattice:.4f}, {eps_0_lattice:.4f}")
print(f"charge widths: {SIG[0]:.2f}, {SIG[1]:.2f} A")
for case in CASES:
    q, dq = case
    S = screening_factor(q, dq)
    limit, fitted = free_fit(raw[case], 4)
    shift = free_fit(raw[case], 5)[0] - limit
    assert abs(fitted - S) < 1e-3
    assert abs(shift) < 2e-3
    corrected = np.array(raw[case]) + correction(S, sizes * A)
    error = corrected - limit
    print(f"CASE q={q:+d}, dq={dq:+d}: S formula {S:.4f}, free fit {fitted:.4f}")
    print(f" isolated limit {limit:.4f} eV; fit-window shift {shift:.1e} eV")
    if q:
        for N in (3, 4, 6, 9):
            i = N - 3
            print(f" L={N*A:.1f} A: raw {raw[case][i]:.4f}, "
                  f"corrected {corrected[i]:.4f} eV")
    print(f" correction at {L3:.1f} A: {correction(S, L3):.4f} eV; "
          f"level shift {-correction(S, L3)/dq:.4f} eV")
    print(f" error left at {L3:.1f} A: {error[0]:.4f} eV")
    if q:
        total = q + dq
        others = {
            "all static": (total**2 - q**2) / (2 * EPS_0),
            "all high-frequency": (total**2 - q**2) / (2 * EPS_INF),
            "final fast, initial static":
                total**2 / (2 * EPS_INF) - q**2 / (2 * EPS_0)}
        for name, factor in others.items():
            wrong = raw[case][0] + correction(factor, L3) - limit
            assert abs(error[0]) < abs(wrong)
            print(f" error, {name}: {wrong:.4f} eV")
    if case != (1, -1):
        # Faster than 1/L^2; near-cancelling charges are left to the free fit.
        assert np.log2(abs(error[0] / error[3])) > 2.2

lam_limit, lam_factor = free_fit(relaxation, 4)
lam_expected = (1 / EPS_INF - 1 / EPS_0) / 2
assert abs(lam_factor - lam_expected) < 1e-3
print(f"relaxation energy, isolated: {lam_limit:.4f} eV")
print(f"its 1/L factor: formula {lam_expected:.4f}, fit {lam_factor:.4f}")

# Homogeneous medium: potential alignment for charges of different widths.
CHI_E, CHI_I = (EPS_INF - 1) / PI4, (EPS_0 - EPS_INF) / PI4


def medium(G, q, dq):
    """Energy-change density, two potentials and ionic bound charge at G."""
    d0 = q * np.exp(-(G * SIG[0])**2 / 2) / G
    d = d0 + dq * np.exp(-(G * SIG[1])**2 / 2) / G
    stiffness = np.array([[PI4 + 1 / CHI_E, PI4], [PI4, PI4 + 1 / CHI_I]])
    response = np.linalg.solve(stiffness, [PI4, PI4])
    pe, pi = response[0] * d0, response[1] * d0
    pe_new = PI4 * (d - pi) / (PI4 + 1 / CHI_E)

    def density(source, x, y):
        return (PI4 / 2 * (source - x - y)**2
                + x**2 / (2 * CHI_E) + y**2 / (2 * CHI_I))

    change = density(d, pe_new, pi) - density(d0, pe, pi)
    phi0 = PI4 * (d0 - pe - pi) / G
    phi1 = PI4 * (d - pe_new - pi) / G - phi0
    return change, phi0, phi1, -pi * G


r = np.arange(-27, 28)
n = [x.ravel() for x in np.meshgrid(r, r, r, indexing="ij")]
n2 = n[0]**2 + n[1]**2 + n[2]**2
sign = np.where((n[0] + n[1] + n[2]) % 2 == 0, 1.0, -1.0)[n2 > 0]
G = 2 * np.pi / L3 * np.sqrt(n2[n2 > 0])
v_far = point_potential(np.full(3, L3 / 2), L3, 2.0 / L3)
for q, dq in CASES[:2]:
    change, phi0, phi1, _ = medium(G, q, dq)
    periodic = COULOMB * np.sum(change) / L3**3
    isolated = COULOMB / (2 * np.pi**2) * quad(
        lambda g: g**2 * medium(g, q, dq)[0], 1e-8, 14.0,
        epsabs=1e-11, limit=200)[0]
    C0 = COULOMB * (np.sum(phi0 * sign) / L3**3 - q * v_far / EPS_0)
    C1 = COULOMB * (np.sum(phi1 * sign) / L3**3 - dq * v_far / EPS_INF)
    frozen = medium(1e-6, q, dq)[3]
    assert abs(frozen + q * (1 - EPS_INF / EPS_0)) < 1e-8
    effective = q + dq + frozen
    align = -dq * C0 - effective * C1
    point = correction(screening_factor(q, dq), L3)
    assert abs(periodic + point + align - isolated) < 1e-5
    assert abs(periodic + point - isolated) > 1e-4    # alignment is needed
    print(f"MEDIUM dq={dq:+d}: frozen ionic charge {frozen:.2f}, "
          f"effective {effective:.2f}")
    print(f" C0 {C0:.5f} V, C1 {C1:.5f} V, alignment {align:.5f} eV")
    print(f" error without, with alignment: {periodic+point-isolated:.5f}, "
          f"{periodic+point+align-isolated:.1e} eV")

# Sizes of effects outside the electrostatic correction.
S = screening_factor(1, 1)
print(f"+1 to +2, both eps 10% higher: correction changes "
      f"{correction(S, L3)*(1/1.1-1):.4f} eV")

mass, well, half_width, h = 0.5, 2.5, 2.0, 0.04
kinetic = sc.hbar**2 / (2 * mass * sc.m_e * sc.e) * 1e20
x = np.arange(-30, 30 + h / 2, h)
diag = 2 * kinetic / h**2 - well * (abs(x) < half_width)
value, vector = eigh_tridiagonal(diag, np.full(len(x) - 1, -kinetic / h**2),
                                 select="i", select_range=(0, 0))
decay = np.sqrt(kinetic / -value[0])
i, j = np.argmin(abs(x - 5)), np.argmin(abs(x - 10))
assert abs((x[j] - x[i]) / np.log(vector[i, 0] / vector[j, 0]) / decay - 1) < 0.01
print(f"model state: mass {mass} m_e, binding {-value[0]:.2f} eV, "
      f"decay {decay:.2f} A")
print(f"amplitude decay over a distance L, exp(-L/decay): {np.exp(-L3/decay):.1e}")

phonon, temperature = 0.06, 300.0
kT = sc.k * temperature / sc.e
width = np.sqrt(lam_limit * phonon / np.tanh(phonon / (2 * kT)))
levels = np.arange(240)
coupling = np.sqrt(lam_limit * phonon)
ladder = coupling * np.sqrt(levels[1:])
ground = eigh_tridiagonal(phonon * levels, ladder, eigvals_only=True,
                          select="i", select_range=(0, 0))[0]
assert abs(ground + lam_limit) < 1e-6
weights = np.exp(-phonon * levels / kT)
gap = np.diag(ladder, 1) + np.diag(ladder, -1)
variance = np.sum(weights * np.diag(gap @ gap)) / np.sum(weights)
assert abs(np.sqrt(variance) - width) < 1e-8
print(f"rms width (zero-point and thermal), {temperature:.0f} K, phonon {phonon:.2f} eV: "
      f"{width:.3f} eV")

eps_si, L_si = 12.0, 16.3
print(f"silicon, rough eps {eps_si:.0f}, L {L_si:.1f} A, +1 to +2: "
      f"{correction(1.5/eps_si, L_si):.3f} eV")
print("verified")
```

Printed output:

```
Coulomb constant: 14.3996 eV A
Madelung constant: 2.83730
lattice constant: 4.2 A; working cell: 12.6 A
target eps_inf, eps_0: 4.0, 10.0
lattice eps_inf, eps_0: 3.9992, 9.9932
charge widths: 0.63, 0.84 A
CASE q=+1, dq=-1: S formula 0.0250, free fit 0.0247
 isolated limit 0.1734 eV; fit-window shift 7.3e-05 eV
 L=12.6 A: raw 0.0934, corrected 0.1745 eV
 L=16.8 A: raw 0.1141, corrected 0.1749 eV
 L=25.2 A: raw 0.1338, corrected 0.1743 eV
 L=37.8 A: raw 0.1468, corrected 0.1739 eV
 correction at 12.6 A: 0.0811 eV; level shift 0.0811 eV
 error left at 12.6 A: 0.0011 eV
 error, all static: -0.2421 eV
 error, all high-frequency: -0.4853 eV
 error, final fast, initial static: -0.2421 eV
CASE q=+1, dq=+1: S formula 0.2250, free fit 0.2253
 isolated limit 2.0230 eV; fit-window shift -8.7e-05 eV
 L=12.6 A: raw 1.3056, corrected 2.0352 eV
 L=16.8 A: raw 1.4788, corrected 2.0260 eV
 L=25.2 A: raw 1.6584, corrected 2.0231 eV
 L=37.8 A: raw 1.7796, corrected 2.0228 eV
 correction at 12.6 A: 0.7296 eV; level shift -0.7296 eV
 error left at 12.6 A: 0.0122 eV
 error, all static: -0.2310 eV
 error, all high-frequency: 0.4986 eV
 error, final fast, initial static: 0.7418 eV
CASE q=+0, dq=+1: S formula 0.1250, free fit 0.1250
 isolated limit 1.0982 eV; fit-window shift -7.0e-06 eV
 correction at 12.6 A: 0.4053 eV; level shift -0.4053 eV
 error left at 12.6 A: 0.0066 eV
relaxation energy, isolated: 0.8834 eV
its 1/L factor: formula 0.0750, fit 0.0749
MEDIUM dq=-1: frozen ionic charge -0.60, effective -0.60
 C0 0.00180 V, C1 -0.00798 V, alignment -0.00299 eV
 error without, with alignment: 0.00299, 2.3e-09 eV
MEDIUM dq=+1: frozen ionic charge -0.60, effective 1.40
 C0 0.00180 V, C1 0.00798 V, alignment -0.01296 eV
 error without, with alignment: 0.01297, 2.1e-08 eV
+1 to +2, both eps 10% higher: correction changes -0.0663 eV
model state: mass 0.5 m_e, binding 1.28 eV, decay 2.44 A
amplitude decay over a distance L, exp(-L/decay): 5.7e-03
rms width (zero-point and thermal), 300 K, phonon 0.06 eV: 0.254 eV
silicon, rough eps 12, L 16.3 A, +1 to +2: 0.313 eV
verified
```
